**Delta term and excluded volume in the hyperfine field**

For a point moment at the origin and a spin density ρ, the program tests T = D(V) + 4π(1 − N)ρ(0), where D(V) is the dipolar integral outside a small volume of shape V and N is the demagnetizing tensor of V evaluated at the origin. For the short cylinder, which is not an ellipsoid, this differs from the volume-averaged factor usually tabulated. The reference value of T is the quadrature of −∇ρ × (m × r)/r³, which uses no excluded volume and no delta function. The program asserts that the delta coefficients agree with surface integrals of the vector potential and with the integrated field of a finite current shell. It also asserts that the sum equals the reference for sphere, needle, slab and a short cylinder, with the p orbital parallel to the shape axis and tilted by 35°. Further assertions cover a pure p density, which does not notice the shape, and a pure s density, whose outer integral follows N − 1/3. In the output, the delta part of the zz coupling ranges from 0 MHz (slab) to 305.67 MHz (needle), while the sum stays at 387.18 MHz. Combining the slab integral with the spherical delta term leaves the isotropic coupling at 203.78 MHz but gives 590.96 MHz for the zz element.

## Numerical verification

```python
"""
Result under test: for a point magnetic moment m at the origin and a spin density rho,
the averaged field tensor T (units mu0/4pi, lengths in bohr) is
    T = lim_{eps->0} integral outside eps*V of rho*(3 n n - 1)/r^3  +  4 pi (1 - N) rho(0)
for every excluded shape V, where N is the demagnetizing tensor of V
at the origin (trace 1), not its average over V.
Both terms depend on V, their sum does not.
The sum is checked against -integral of grad(rho) x A with A = m x r / r^3,
which needs neither an excluded volume nor a delta function.
n = unit vector r/r, z = symmetry axis of V, u = axis of the p orbital.
Hyperfine tensor: H = S.A.I, A = P*T, P = (mu0/4pi) g_e mu_B g_N mu_N / a0^3.
"""
import numpy as np
from scipy import constants as sc

ZETA_S, ZETA_P = 2.0, 2.0      # orbital exponents, 1/bohr
WEIGHT_S = 0.1                 # s weight of the hybrid; the rest is p
G_NUCLEAR = 1.0                # model nuclear g factor
R_MAX = 30.0                   # outer radius of the integrals, bohr
EPS = 1e-9                     # size of the excluded volume, bohr
TILT = np.radians(35.0)        # tilt of the p axis for the general test
STUB = 2 / np.sqrt(5)          # half-length/radius of the short cylinder
UNIT = np.eye(3)


def unit_nodes(count):
    x, w = np.polynomial.legendre.leggauss(count)
    return (x + 1) / 2, w / 2


def directions(count=60, n_phi=8):
    """Quadrature over the sphere, clustered where shapes have edges or poles."""
    t, w = unit_nodes(count)
    g = t**3 * (10 - 15*t + 6*t**2)
    dg = 30 * t**2 * (1 - t)**2
    edge = np.arctan(1 / STUB)
    cuts = [0, edge, np.pi/2, np.pi - edge, np.pi]
    theta = np.concatenate([a + (b - a)*g for a, b in zip(cuts, cuts[1:])])
    wt = np.concatenate([(b - a)*dg*w for a, b in zip(cuts, cuts[1:])])
    wt = wt * np.abs(np.sin(theta)) * 2*np.pi/n_phi
    phi = 2*np.pi*np.arange(n_phi)/n_phi
    th, ph = np.meshgrid(theta, phi, indexing="ij")
    n = np.array([np.sin(th)*np.cos(ph), np.sin(th)*np.sin(ph), np.cos(th)])
    return th.ravel(), n.reshape(3, -1), np.repeat(wt, n_phi)


THETA, N_DIR, W_DIR = directions()
KERNEL = 3*N_DIR[:, None, :]*N_DIR[None, :, :] - UNIT[:, :, None]


def density(pos, weight_s, tilt):
    """Square of a normalized s-p hybrid; also valid for complex coordinates."""
    r = np.sqrt(pos[0]**2 + pos[1]**2 + pos[2]**2)
    along = np.sin(tilt)*pos[0] + np.cos(tilt)*pos[2]
    s_part = np.sqrt(weight_s*ZETA_S**3/np.pi)*np.exp(-ZETA_S*r)
    p_part = np.sqrt((1 - weight_s)*ZETA_P**5/np.pi)*along*np.exp(-ZETA_P*r)
    return (s_part + p_part)**2


def totals_by_definition(weight_s, tilt):
    """Current-type and charge-type totals, both free of delta functions."""
    q, wq = unit_nodes(200)
    r = R_MAX*q
    pos = N_DIR[:, :, None]*r
    volume = W_DIR[:, None]*(R_MAX*wq*r**2)
    step = 1e-30
    grad = []
    for k in range(3):
        shifted = pos.astype(complex)
        shifted[k] += 1j*step
        grad.append(density(shifted, weight_s, tilt).imag/step)
    grad = np.array(grad)
    current, charge = np.zeros((3, 3)), np.zeros((3, 3))
    for j in range(3):
        moment = UNIT[j][:, None, None]*np.ones_like(pos)
        vec_pot = np.cross(moment, pos, axis=0)/r**3
        current[:, j] = -np.sum(np.cross(grad, vec_pot, axis=0)*volume, axis=(1, 2))
        charge[:, j] = np.sum(grad*pos[j]/r**3*volume, axis=(1, 2))
    return current, charge


def outer_integral(shape, eps, weight_s, tilt):
    """Dipolar integral over the region outside the surface r = eps*shape(theta)."""
    q, wq = unit_nodes(120)
    lower = np.minimum(eps*shape(THETA), R_MAX)
    span = np.log(R_MAX/lower)
    r = lower[:, None]*np.exp(span[:, None]*q)
    rho = density(N_DIR[:, :, None]*r, weight_s, tilt)
    radial = span*(rho @ wq)
    return np.einsum("ijk,k->ij", KERNEL, W_DIR*radial)


def surface_term(normal, pos, area):
    """Integral of normal x (m x r)/r^3 for m along x, y, z."""
    r3 = np.sum(pos**2, axis=0)**1.5
    out = np.zeros((3, 3))
    for j in range(3):
        vec_pot = np.cross(UNIT[j][:, None]*np.ones_like(pos), pos, axis=0)/r3
        out[:, j] = np.sum(np.cross(normal, vec_pot, axis=0)*area, axis=1)
    return out


def cylinder_surface(radius, half):
    """Surface integral over the side and both caps of a finite cylinder."""
    q, wq = unit_nodes(200)
    phi = 2*np.pi*np.arange(8)/8
    v_side = np.arcsinh(half/radius)
    v = v_side*(2*q - 1)
    vv, ph = np.meshgrid(v, phi, indexing="ij")
    vv, ph = vv.ravel(), ph.ravel()
    weight = np.repeat(wq, 8)*2*np.pi/8
    normal = np.array([np.cos(ph), np.sin(ph), 0*ph])
    pos = np.array([radius*np.cos(ph), radius*np.sin(ph), radius*np.sinh(vv)])
    out = surface_term(normal, pos, weight*2*v_side*radius**2*np.cosh(vv))
    v_cap = np.arcsinh(radius/half)
    vv = np.repeat(v_cap*q, 8)
    rad = half*np.sinh(vv)
    area = weight*v_cap*half*np.cosh(vv)*rad
    for sign in (1, -1):
        normal = np.array([0*ph, 0*ph, sign + 0*ph])
        pos = np.array([rad*np.cos(ph), rad*np.sin(ph), sign*half + 0*ph])
        out += surface_term(normal, pos, area)
    return out


def shell_field_integral(shape, shell=0.5):
    """Field of a finite spherical current shell (m = 1) integrated over V."""
    inside = 2/shell**3 * 4*np.pi*shell**3/3
    return inside*UNIT + np.einsum("ijk,k->ij", KERNEL, W_DIR*np.log(shape(THETA)/shell))


def axial(n_zz):
    return np.diag([(1 - n_zz)/2, (1 - n_zz)/2, n_zz])


def needle(th):
    return 1/np.abs(np.sin(th))


def slab(th):
    return 1/np.abs(np.cos(th))


SHAPES = {
    "sphere": (lambda th: np.ones_like(th), axial(1/3)),
    "needle": (needle, axial(0.0)),
    "slab": (slab, axial(1.0)),
    "short cyl.": (lambda th: np.minimum(needle(th), STUB*slab(th)), axial(1/3)),
}


def clean(x, digits=2):
    return f"{round(float(x), digits) + 0.0:.{digits}f}"


# Delta coefficients from surface integrals of the vector potential
surface = {
    "sphere": surface_term(N_DIR, N_DIR, W_DIR),
    "needle": cylinder_surface(1.0, 1e6),
    "slab": cylinder_surface(1e6, 1.0),
    "short cyl.": cylinder_surface(1.0, STUB),
}
for name, (shape, n_tensor) in SHAPES.items():
    expected = 4*np.pi*(UNIT - n_tensor)
    # 2e-5 covers the finite aspect ratio 1e6 of the needle and slab
    assert np.allclose(surface[name], expected, atol=2e-5), name
    assert np.allclose(shell_field_integral(shape), expected, atol=1e-6), name
for radius, half in ((1.0, 2.0), (3.0, 1.0), (1.0, 10.0)):
    n_zz = 1 - half/np.hypot(half, radius)
    assert np.allclose(cylinder_surface(radius, half), 4*np.pi*(UNIT - axial(n_zz)), atol=1e-8)

# Total from the definition against the closed form for the hybrid
rho0 = float(density(np.zeros(3), WEIGHT_S, 0.0))
inv_r3 = ZETA_P**3/3
reference = {}
for tilt in (0.0, TILT):
    current, charge = totals_by_definition(WEIGHT_S, tilt)
    u = np.array([np.sin(tilt), 0, np.cos(tilt)])
    closed = 8*np.pi/3*rho0*UNIT
    closed = closed + (1 - WEIGHT_S)*0.4*inv_r3*(3*np.outer(u, u) - UNIT)
    assert np.allclose(current, closed, atol=1e-7)
    assert np.allclose(current - charge, 4*np.pi*rho0*UNIT, atol=1e-7)
    reference[tilt] = current
    if tilt == 0.0:
        trace_current = np.trace(current)/(4*np.pi*rho0)
        trace_charge = np.trace(charge)/(4*np.pi*rho0)

# Invariance of the sum, for parallel and tilted orbitals
outer, worst = {}, {0.0: 0.0, TILT: 0.0}
for tilt in (0.0, TILT):
    for name, (shape, n_tensor) in SHAPES.items():
        part = outer_integral(shape, EPS, WEIGHT_S, tilt)
        total = part + 4*np.pi*(UNIT - n_tensor)*rho0
        deviation = np.max(np.abs(total - reference[tilt]))
        assert deviation < 1e-5, (name, deviation)   # finite eps leaves about 2.5e-7
        assert abs(np.trace(part)) < 1e-8
        worst[tilt] = max(worst[tilt], deviation)
        if tilt == 0.0:
            outer[name] = part

# Pure p density ignores the shape; pure s density shows it fully
p_total, _ = totals_by_definition(0.0, TILT)
rho0_s = float(density(np.zeros(3), 1.0, 0.0))
s_outer = {}
for name, (shape, n_tensor) in SHAPES.items():
    assert np.allclose(outer_integral(shape, EPS, 0.0, TILT), p_total, atol=1e-6)
    ratio = outer_integral(shape, EPS, 1.0, 0.0)/(4*np.pi*rho0_s)
    assert np.allclose(ratio, n_tensor - UNIT/3, atol=1e-6)
    s_outer[name] = ratio[2, 2]

# Convergence with the thickness of the slab
sizes = (1e-2, 1e-3, 1e-4)
slab_errors = []
for eps in sizes:
    part = outer_integral(slab, eps, WEIGHT_S, 0.0)
    slab_errors.append(abs(part[2, 2] - reference[0.0][2, 2]))
assert slab_errors[1] < slab_errors[0]/3 and slab_errors[2] < slab_errors[1]/3

# Hyperfine couplings in MHz
value = sc.physical_constants
g_e = abs(value["electron g factor"][0])
a0 = value["Bohr radius"][0]
prefactor = sc.mu_0/(4*np.pi)*g_e*value["Bohr magneton"][0]
prefactor *= G_NUCLEAR*value["nuclear magneton"][0]/a0**3/sc.h/1e6
a_true = prefactor*reference[0.0]
a_mixed = prefactor*(outer["slab"] + 8*np.pi/3*rho0*UNIT)
assert abs(np.trace(a_mixed - a_true)) < 1e-3
assert abs(a_mixed[2, 2] - a_true[2, 2]) > 1.0

print("Model: s weight", WEIGHT_S, " p weight", 1 - WEIGHT_S, " g_N", G_NUCLEAR)
print("Exponents s, p (1/bohr):", ZETA_S, ZETA_P)
print(f"rho(0) = {rho0:.5f} bohr^-3")
print(f"<r^-3> of the p orbital = {inv_r3:.5f} bohr^-3")
print(f"Prefactor P/h = {prefactor:.4f} MHz bohr^3")
print("Delta coefficient from surface integral (units of mu0): m along z, m along x")
for name in SHAPES:
    c = surface[name]/(4*np.pi)
    print(f"  {name:10s} {clean(c[2, 2], 4)}  {clean(c[0, 0], 4)}")
print(f"Short cylinder: half-length/radius = {STUB:.4f}")
print("Pure s density: outer integral zz / (4 pi rho(0)), dimensionless")
for name in SHAPES:
    print(f"  {name:10s} {clean(s_outer[name], 4)}")
print("Hybrid, p axis along z, zz component (MHz): delta, outer, sum")
for name, (_, n_tensor) in SHAPES.items():
    d = prefactor*4*np.pi*(1 - n_tensor[2, 2])*rho0
    o = prefactor*outer[name][2, 2]
    print(f"  {name:10s} {clean(d)}  {clean(o)}  {clean(d + o)}")
print("Hybrid, p axis along z, xx component (MHz): delta, outer, sum")
for name, (_, n_tensor) in SHAPES.items():
    d = prefactor*4*np.pi*(1 - n_tensor[0, 0])*rho0
    o = prefactor*outer[name][0, 0]
    print(f"  {name:10s} {clean(d)}  {clean(o)}  {clean(d + o)}")
print(f"Definition without delta: A_zz = {a_true[2, 2]:.2f} MHz, A_xx = {a_true[0, 0]:.2f} MHz")
print(f"Isotropic coupling A_iso = {np.trace(a_true)/3:.2f} MHz")
print(f"Largest deviation of any sum, p axis along z: {worst[0.0]:.1e} bohr^-3")
print(f"Same with p axis tilted by {np.degrees(TILT):.0f} deg: {worst[TILT]:.1e} bohr^-3")
print("Slab half-thickness (bohr), error of zz sum (bohr^-3)")
for eps, err in zip(sizes, slab_errors):
    print(f"  {eps:.0e}  {err:.5f}")
print(f"Trace of total/(4 pi rho(0)): currents {trace_current:.4f}, charges {trace_charge:.4f}")
print("Mixed conventions (slab outer integral with sphere delta):")
print(f"  A_zz = {a_mixed[2, 2]:.2f} MHz, A_xx = {a_mixed[0, 0]:.2f} MHz")
print(f"  A_iso = {np.trace(a_mixed)/3:.2f} MHz")
print("verified")
```

Running it gives:

```
Model: s weight 0.1  p weight 0.9  g_N 1.0
Exponents s, p (1/bohr): 2.0 2.0
rho(0) = 0.25465 bohr^-3
<r^-3> of the p orbital = 2.66667 bohr^-3
Prefactor P/h = 95.5213 MHz bohr^3
Delta coefficient from surface integral (units of mu0): m along z, m along x
  sphere     0.6667  0.6667
  needle     1.0000  0.5000
  slab       0.0000  1.0000
  short cyl. 0.6667  0.6667
Short cylinder: half-length/radius = 0.8944
Pure s density: outer integral zz / (4 pi rho(0)), dimensionless
  sphere     0.0000
  needle     -0.3333
  slab       0.6667
  short cyl. 0.0000
Hybrid, p axis along z, zz component (MHz): delta, outer, sum
  sphere     203.78  183.40  387.18
  needle     305.67  81.51  387.18
  slab       0.00  387.18  387.18
  short cyl. 203.78  183.40  387.18
Hybrid, p axis along z, xx component (MHz): delta, outer, sum
  sphere     203.78  -91.70  112.08
  needle     152.83  -40.76  112.08
  slab       305.67  -193.59  112.08
  short cyl. 203.78  -91.70  112.08
Definition without delta: A_zz = 387.18 MHz, A_xx = 112.08 MHz
Isotropic coupling A_iso = 203.78 MHz
Largest deviation of any sum, p axis along z: 2.5e-07 bohr^-3
Same with p axis tilted by 35 deg: 2.4e-07 bohr^-3
Slab half-thickness (bohr), error of zz sum (bohr^-3)
  1e-02  0.40747
  1e-03  0.06974
  1e-04  0.00992
Trace of total/(4 pi rho(0)): currents 2.0000, charges -1.0000
Mixed conventions (slab outer integral with sphere delta):
  A_zz = 590.96 MHz, A_xx = 10.19 MHz
  A_iso = 203.78 MHz
verified
```
